# Depolarization Shift and the Kohn Theorem in a Parabolic Quantum Well: a numerical check

```python
# RESULT UNDER TEST
# Electrons in a parabolic well V = m w0^2 z^2 / 2 (one mass, one permittivity):
# the Hartree field lowers the subband spacing E10 below hbar*w0, but the
# time-dependent Hartree (RPA) dipole resonance, all transitions kept, is exactly
# hbar*w0 with the full oscillator strength. The single-transition formula
#   E_res^2 = E10^2 + 2 E10 dN e^2 S / eps
# achieves this only to first order in the sheet density.
# Symbols: dN = population difference per area, S = int G^2 dz,
# G(z) = int_{-inf}^z phi0 phi1. Units: eV, nm, fs; sheet density in nm^-2.
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs: rough typical values for graded GaAs/AlGaAs ----------
mass_ratio, eps_static = 0.067, 12.9
half_width, depth = 50.0, 0.225            # nm, eV
x_edge = 0.30                              # Al fraction at the well edge
mass_slope, eps_slope = 0.083, 2.84        # change of mass ratio, permittivity per x
band_gap, eps_inf, e_TO = 1.52, 10.9, 0.033
temperature = 4.2
CM2 = 1e-14                                # one cm^-2 expressed in nm^-2

hb2m = sc.hbar**2 / (mass_ratio * sc.m_e) / sc.e * 1e18   # hbar^2/m, eV nm^2
e2 = sc.e / (sc.epsilon_0 * eps_static) * 1e9             # e^2/eps, eV nm
hbar_fs = sc.hbar / sc.e * 1e15                           # eV fs
kB = sc.k / sc.e
kT = kB * temperature
dos = 1 / (np.pi * hb2m)                                  # per eV nm^2, both spins
spring = 2 * depth / half_width**2                        # m w0^2, eV/nm^2
e_w0 = np.sqrt(spring * hb2m)                             # hbar w0, eV
length = np.sqrt(hb2m / e_w0)

# ---------- grid, kinetic energy (sinc basis), Poisson kernel ----------
h = 1.0
z = np.arange(-70, 71) * h
diff = np.subtract.outer(np.arange(z.size), np.arange(z.size))
safe = np.where(diff == 0, 1, diff)
kinetic = hb2m / 2 / h**2 * np.where(
    diff == 0, np.pi**2 / 3, 2 * (1 - 2 * (diff % 2)) / safe**2)
# the diagonal -h/12 removes the leading quadrature error of the |z-z'| cusp
poisson = np.where(diff == 0, -h / 12, -0.5 * h * np.abs(diff))
parabola = 0.5 * spring * z**2


def exchange_potential(n):
    return -e2 / (4 * np.pi) * (3 * n / np.pi) ** (1 / 3)


def solve_well(v_ext, sheet, kt=kT, exchange=False):
    """Self-consistent subbands with thermal populations."""
    v = np.zeros_like(z)
    for _ in range(800):
        E, c = np.linalg.eigh(kinetic + np.diag(v_ext + v))

        def fill(mu):
            return dos * kt * np.logaddexp(0, (mu - E) / kt)
        mu = brentq(lambda m: fill(m).sum() - sheet, E[0] - 60 * kt,
                    E[0] + sheet / dos + 60 * kt, xtol=1e-15, rtol=1e-15)
        pop = fill(mu)
        pop *= sheet / pop.sum()
        n = np.maximum(c**2 @ pop / h, 1e-40)
        new = e2 * h * poisson @ n
        if exchange:
            new = new + exchange_potential(n)
        change = new - v
        if np.max(np.abs(change)) < 1e-11:
            return dict(E=E, c=c, pop=pop, n=n, v=v, sheet=sheet)
        v = v + 0.3 * change
    raise RuntimeError("self-consistency not reached")


def resonance(s, coupling=e2, exchange_kernel=False):
    """Dipole-active RPA modes; the first pair is the transition 0 -> 1."""
    E, c, pop = s["E"], s["c"], s["pop"]
    parity = np.sign(np.sum(c * c[::-1], axis=0))
    pairs = [(i, j) for i in range(59) if pop[i] > 1e-12 * s["sheet"]
             for j in range(i + 1, 60) if parity[i] * parity[j] < 0]
    I, J = np.array(pairs).T
    gap, dN = E[J] - E[I], pop[I] - pop[J]
    product = c[:, I] * c[:, J] / h
    K = coupling * h**2 * product.T @ poisson @ product
    if exchange_kernel:
        fx = exchange_potential(s["n"]) / (3 * s["n"])
        K = K + h * product.T @ (fx[:, None] * product)
    root = np.sqrt(dN * gap)
    A = np.diag(gap**2) + 2 * root[:, None] * K * root[None, :]
    X = root * (h * z @ product)
    w2, F = np.linalg.eigh(A)
    strength = 2 / hb2m * (F.T @ X) ** 2 / s["sheet"]
    k = np.argmax(strength)
    return dict(E=np.sqrt(w2[k]), f=strength[k], single=np.sqrt(A[0, 0]),
                own=A[0, 0] - gap[0]**2, rest=A[0, 1:] @ X[1:] / X[0],
                S=K[0, 0] / coupling, E10=gap[0])


# ---------- the resonance stays at hbar*w0 for every density ----------
table = []
for density in (0.5e11, 1e11, 2e11, 4e11):
    state = solve_well(parabola, density * CM2)
    r = resonance(state)
    assert abs(r["E"] - e_w0) < 1e-8 and abs(r["f"] - 1) < 1e-6
    assert r["E10"] < e_w0
    table.append((density, state, r))
_, main, rm = table[1]
dense_state = table[3][1]
assert dense_state["pop"][1] > 0.05 * dense_state["sheet"]   # two subbands filled
warm = resonance(solve_well(parabola, 1e11 * CM2, kB * 77))
assert abs(warm["E"] - e_w0) < 1e-8 and abs(warm["f"] - 1) < 1e-6

# ---------- balance of softening and depolarization for 0 -> 1 ----------
softening = rm["E10"]**2 - e_w0**2
assert abs(softening + rm["own"] + rm["rest"]) < 1e-6 * e_w0**2
phi0, phi1 = main["c"][:, 0] / np.sqrt(h), main["c"][:, 1] / np.sqrt(h)
field = CubicSpline(z, main["v"])(z, 1)
z10 = h * np.sum(phi0 * z * phi1)
force10 = h * np.sum(phi0 * field * phi1)
assert abs(softening - hb2m * force10 / z10) < 1e-5 * e_w0**2
d0, d1 = CubicSpline(z, phi0)(z, 1), CubicSpline(z, phi1)(z, 1)
G = hb2m / (2 * rm["E10"]) * (phi1 * d0 - phi0 * d1)
assert abs(h * np.sum(G**2) / rm["S"] - 1) < 1e-4

# ---------- low density: linear softening, quadratic remaining error ----------
S_harmonic = length / (2 * np.sqrt(2 * np.pi))
low = [resonance(solve_well(parabola, d * CM2)) for d in (2e9, 4e9)]
linear_ratio = (e_w0 - low[0]["E10"]) / (e2 * 2e9 * CM2 * S_harmonic)
error_ratio = (low[1]["single"] - e_w0) / (low[0]["single"] - e_w0)
assert abs(linear_ratio - 1) < 0.01
assert low[0]["single"] > e_w0 and abs(error_ratio - 4) < 0.2

# ---------- quartic-distorted well: response matrix against real time ----------
quartic = parabola + 0.1 * e_w0 * (z / length)**4
levels = np.linalg.eigvalsh(kinetic + np.diag(quartic))
empty_gap = levels[1] - levels[0]
qs = solve_well(quartic, 1e11 * CM2)
rq = resonance(qs)
dt, steps = 0.5, 20000
ek, uk = np.linalg.eigh(kinetic)
full_step = (uk * np.exp(-1j * ek * dt / hbar_fs)) @ uk.T
half_step = (uk * np.exp(-0.5j * ek * dt / hbar_fs)) @ uk.T
psi = half_step @ (qs["c"][:, 0] * np.exp(1e-4j * z))     # small momentum kick
hartree = e2 * qs["sheet"] * poisson
dipole = np.empty(steps)
for step in range(steps):
    prob = psi.real**2 + psi.imag**2
    dipole[step] = z @ prob
    psi = full_step @ (psi * np.exp(-1j * dt / hbar_fs * (quartic + hartree @ prob)))
time = dt * np.arange(steps)
signal = np.hanning(steps) * (dipole - dipole.mean())
bin_w = 2 * np.pi / (steps * dt)
guess = bin_w * np.argmax(np.abs(np.fft.rfft(signal)))
peak = minimize_scalar(lambda w: -abs(np.sum(signal * np.exp(-1j * w * time)))
                       / np.sum(np.abs(signal)),
                       bounds=(guess - bin_w, guess + bin_w), method="bounded",
                       options=dict(xatol=1e-10))
e_realtime = hbar_fs * peak.x
assert abs(e_realtime / rq["E"] - 1) < 2e-4
assert abs(rq["E"] - empty_gap) > 5e-5        # no pinning without the parabola

# ---------- exchange: static potential and dynamic kernel must match ----------
xs = solve_well(parabola, 1e11 * CM2, exchange=True)
x_full, x_mismatch = resonance(xs, exchange_kernel=True), resonance(xs)
assert abs(x_full["E"] / e_w0 - 1) < 1e-5
assert abs(x_mismatch["E"] - e_w0) > 1e-5

# ---------- two interacting particles, units hbar = m = w0 = 1 ----------
top = 20
nodes, weights = np.polynomial.hermite.hermgauss(80)
basis = [np.pi**-0.25 * np.sqrt(weights)]
basis.append(np.sqrt(2) * nodes * basis[0])
for q in range(1, top):
    basis.append(np.sqrt(2 / (q + 1)) * nodes * basis[q]
                 - np.sqrt(q / (q + 1)) * basis[q - 1])
B = np.array(basis)
prod = np.einsum("ax,cx->acx", B, B).reshape(-1, nodes.size)
repulsion = 2 * np.exp(-0.5 * np.subtract.outer(nodes, nodes)**2)
U = (prod @ repulsion @ prod.T).reshape((top + 1,) * 4).transpose(0, 2, 1, 3)
U = U.reshape((top + 1)**2, -1)
quanta = np.add.outer(np.arange(top + 1), np.arange(top + 1)).ravel()
keep = np.where(quanta <= top)[0]
E2, C2 = np.linalg.eigh(np.diag(quanta[keep] + 1.0) + U[np.ix_(keep, keep)])
pos = (B * nodes) @ B.T
Z = np.kron(pos, np.eye(top + 1)) + np.kron(np.eye(top + 1), pos)
line = (C2.T @ Z[np.ix_(keep, keep)] @ C2[:, 0])**2
gaps = E2 - E2[0]
mean_gap = line @ gaps / line.sum()
spread = np.sqrt(line @ (gaps - 1)**2 / line.sum())
off_integer = np.max(np.abs(gaps[:6] - np.round(gaps[:6])))
assert abs(mean_gap - 1) < 1e-5 and spread < 1e-3 and off_integer > 0.01

# ---------- effects left out, sized for the main density ----------
clipped = resonance(solve_well(np.minimum(parabola, depth), 1e11 * CM2))
shift_depth = clipped["E"] - e_w0
c_empty = np.linalg.eigh(kinetic + np.diag(parabola))[1][:, :2]
fermi = main["sheet"] / dos
e_plane = fermi / 2                                        # mean in-plane energy
x_al = np.minimum(x_edge * (z / half_width)**2, x_edge)
inverse_mass = mass_ratio / (mass_ratio + mass_slope * x_al) - 1
mass_part, band_part = [], []
for col in c_empty.T:
    slope = CubicSpline(z, col)(z, 1)
    mass_part.append(np.sum(inverse_mass * (hb2m / 2 * slope**2 + e_plane * col**2)))
    moved = kinetic @ col + e_plane * col
    band_part.append(-(moved @ moved) / band_gap)
shift_mass = mass_part[1] - mass_part[0]
shift_band = band_part[1] - band_part[0]
depol = rm["E"] - rm["E10"]
x_mean = h * np.sum(main["n"] * x_al) / main["sheet"]
shift_eps = eps_slope * x_mean / eps_static * depol
eps_dyn = eps_inf + (eps_static - eps_inf) / (1 - (e_w0 / e_TO)**2)
shift_lattice = resonance(main, e2 * eps_static / eps_dyn)["E"] - e_w0
hot = solve_well(parabola, 1e11 * CM2, kB * 300)
spill = h * np.sum(hot["n"][np.abs(z) > half_width]) / hot["sheet"]
neglected = [shift_depth, shift_mass, shift_band, shift_eps, shift_lattice]
assert np.sum(np.abs(neglected)) < 0.25 * depol

# ---------- printed numbers ----------
mev = 1e3
background = spring / e2                                   # nm^-3
print(f"half-width {half_width:.0f} nm, depth {depth:.3f} eV, T {temperature} K")
print(f"mass ratio {mass_ratio}, static permittivity {eps_static}")
print(f"hbar w0 = {e_w0*mev:.4f} meV = {e_w0*sc.e/sc.h/1e12:.3f} THz")
print(f"oscillator length = {length:.3f} nm")
print(f"e^2/eps = {e2:.4f} eV nm; hbar^2/m = {hb2m:.4f} eV nm^2")
print(f"equivalent background density = {background*1e21:.3e} cm^-3")
print("Table: Ns (cm^-2), share in subband 1, E10, single, full (meV)")
for density, state, r in table:
    print(f"  {density:.1e}  {state['pop'][1]/state['sheet']:.2e}  "
          f"{r['E10']*mev:.4f}  {r['single']*mev:.4f}  {r['E']*mev:.4f}")
print(f"centre density/background at 4e11 = {dense_state['n'][70]/background:.3f}")
print("Main case, Ns = 1e11 cm^-2:")
print(f"  Fermi energy (one subband) = {fermi*mev:.3f} meV")
print(f"  length S = {rm['S']:.4f} nm; harmonic S = {S_harmonic:.4f} nm")
print(f"  first-order softening = {e2*main['sheet']*S_harmonic*mev:.4f} meV")
print(f"  actual softening = {(e_w0-rm['E10'])*mev:.4f} meV")
print(f"  depolarization shift, full = {depol*mev:.4f} meV")
print(f"  single-transition error = {(rm['single']-e_w0)*mev:.5f} meV")
print(f"  E10^2-(hbar w0)^2 = {softening*mev**2:.4f} meV^2")
print(f"  own depolarization term = {rm['own']*mev**2:.4f} meV^2")
print(f"  terms of other transitions = {rm['rest']*mev**2:.4f} meV^2")
print(f"  share of strength in resonance = {rm['f']:.8f}")
print(f"77 K: E10 = {warm['E10']*mev:.4f}, resonance = {warm['E']*mev:.4f} meV")
print(f"low density: softening/linear law = {linear_ratio:.5f}")
print(f"low density: error ratio on doubling Ns = {error_ratio:.4f}")
print("Quartic-distorted well, 1e11 cm^-2 (meV):")
print(f"  empty spacing = {empty_gap*mev:.4f}; filled E10 = {rq['E10']*mev:.4f}")
print(f"  single = {rq['single']*mev:.4f}; full = {rq['E']*mev:.4f}")
print(f"  real-time resonance = {e_realtime*mev:.4f}")
print("Local exchange added, parabola, 1e11 cm^-2 (meV):")
print(f"  E10 = {x_full['E10']*mev:.4f}")
print(f"  resonance, matching kernel = {x_full['E']*mev:.4f}")
print(f"  resonance, Hartree kernel only = {x_mismatch['E']*mev:.4f}")
print(f"two particles: mean dipole gap = {mean_gap:.7f} hbar w0")
print(f"two particles: rms spread about 1 = {spread:.1e} hbar w0")
print(f"two particles: largest non-integer part = {off_integer:.4f} hbar w0")
print("Neglected effects, 1e11 cm^-2 (meV):")
print(f"  finite depth = {shift_depth*mev:.1e}")
print(f"  mass gradient, empty-well states = {shift_mass*mev:.3f}")
print(f"  band nonparabolicity, empty-well states = {shift_band*mev:.3f}")
print(f"  permittivity gradient, order of magnitude = {shift_eps*mev:.3f}")
print(f"  lattice dispersion = {shift_lattice*mev:.3f} (eps = {eps_dyn:.2f})")
print(f"share of electrons on grid points beyond the edges at 300 K = {spill:.1e}")
print("OK")
```

Printed output:

```
half-width 50 nm, depth 0.225 eV, T 4.2 K
mass ratio 0.067, static permittivity 12.9
hbar w0 = 14.3079 meV = 3.460 THz
oscillator length = 8.916 nm
e^2/eps = 1.4027 eV nm; hbar^2/m = 1.1373 eV nm^2
equivalent background density = 1.283e+17 cm^-3
Table: Ns (cm^-2), share in subband 1, E10, single, full (meV)
  5.0e+10  5.97e-15  13.0599  14.3117  14.3079
  1.0e+11  1.30e-11  11.8159  14.3235  14.3079
  2.0e+11  1.04e-04  9.3844  14.3728  14.3079
  4.0e+11  2.82e-01  6.2344  11.1497  14.3079
centre density/background at 4e11 = 0.905
Main case, Ns = 1e11 cm^-2:
  Fermi energy (one subband) = 3.573 meV
  length S = 1.9774 nm; harmonic S = 1.7784 nm
  first-order softening = 2.4946 meV
  actual softening = 2.4920 meV
  depolarization shift, full = 2.4920 meV
  single-transition error = 0.01564 meV
  E10^2-(hbar w0)^2 = -65.1003 meV^2
  own depolarization term = 65.5482 meV^2
  terms of other transitions = -0.4479 meV^2
  share of strength in resonance = 1.00000000
77 K: E10 = 12.0568, resonance = 14.3079 meV
low density: softening/linear law = 1.00006
low density: error ratio on doubling Ns = 4.0061
Quartic-distorted well, 1e11 cm^-2 (meV):
  empty spacing = 17.3176; filled E10 = 15.3048
  single = 17.6242; full = 17.6177
  real-time resonance = 17.6179
Local exchange added, parabola, 1e11 cm^-2 (meV):
  E10 = 12.6887
  resonance, matching kernel = 14.3079
  resonance, Hartree kernel only = 15.1031
two particles: mean dipole gap = 1.0000000 hbar w0
two particles: rms spread about 1 = 1.5e-05 hbar w0
two particles: largest non-integer part = 0.3832 hbar w0
Neglected effects, 1e11 cm^-2 (meV):
  finite depth = 8.0e-11
  mass gradient, empty-well states = -0.100
  band nonparabolicity, empty-well states = -0.118
  permittivity gradient, order of magnitude = 0.003
  lattice dispersion = -0.079 (eps = 13.36)
share of electrons on grid points beyond the edges at 300 K = 8.8e-05
OK
```
